# From the Pao-Sah Double Integral to the Brews Charge-Sheet Current

**Q.** The Pao-Sah current contains a double integral, while the Brews current needs only the surface potentials at source and drain. What exactly is being integrated?

**A.** Consider a long n-channel transistor on a p-type substrate with uniform doping \(N_A\). Depth \(x\) runs into the substrate from the oxide, and \(y\) runs from source to drain. The potential \(\psi\) is measured from the neutral bulk, and \(E=-\partial\psi/\partial x\). The assumptions are:

- The channel is gradual: Poisson's equation is solved in \(x\) alone at each \(y\).
- The mobility \(\mu\) is constant and carriers obey Boltzmann statistics.
- Holes are in equilibrium with the bulk.
- The electron quasi-Fermi potential \(V(y)\) does not depend on depth. It is 0 at the source and \(V_D\) at the drain.

Write \(\phi=kT/q\), \(u=\psi/\phi\), \(v=V/\phi\) and \(u_F=\ln(N_A/n_i)\). Then

\[
p=N_Ae^{-u},\qquad n=N_Ae^{u-v-2u_F}.
\]

Drift and diffusion together give an electron current density of magnitude \(q\mu n\,dV/dy\). Integrating over depth and width \(W\), with \(I\) positive into the drain,

\[
I=\mu W Q_i\frac{dV}{dy},\qquad
Q_i=\int qn\,dx=\int_0^{\psi_s}\frac{qn}{E}\,d\psi ,
\]

because \(dx=-d\psi/E\). All charges \(Q\) here are magnitudes per area. Since \(I\) is the same at every \(y\), integration over the channel length \(L\) gives

\[
I_{PS}=\mu\frac WL\int_0^{V_D}Q_i\,dV
=\mu\frac WL\int_0^{V_D}dV\int_0^{\psi_s}\frac{qn}{E}\,d\psi .
\]

Strictly, \(Q_i\) counts the excess \(n-n_b\) over the bulk density \(n_b=N_Ae^{-v-2u_F}\); otherwise an infinitely deep substrate would contribute without limit. In the example below \(n_b/N_A\) is at most \(10^{-14}\).

**Q.** You still need \(E(\psi,V)\) and \(\psi_s(V)\).

**A.** Poisson's equation is \(dE/dx=(q/\varepsilon)(p-N_A-n)\). Since \(dE/dx=-E\,dE/d\psi\),

\[
\frac{d}{d\psi}\frac{E^2}{2}=\frac q\varepsilon\left[N_A(1-e^{-u})+n\right].
\]

Integrating from the bulk edge, where \(\psi=0\) and \(E=0\), with \(d\psi=\phi\,du\), gives

\[
E^2=\frac{2qN_A\phi}{\varepsilon}F^2,\quad
F^2=u-1+e^{-u}+e^{-v-2u_F}(e^u-1).
\]

Let \(G\) be the gate-to-bulk voltage minus the flat-band voltage, and \(C\) the oxide capacitance per area. The oxide carries the voltage \(G-\psi_s\). Without interface traps, continuity of displacement gives

\[
C(G-\psi_s)=\varepsilon E_s=\gamma C\sqrt\phi\,F(u_s,v),\qquad
\gamma=\frac{\sqrt{2q\varepsilon N_A}}{C}.
\]

This implicit equation fixes \(\psi_s\) at each \(V\).

**Q.** Where are drift and diffusion? The formula has only \(dV/dy\).

**A.** Differentiate \(n\propto e^{(\psi-V)/\phi}\) at fixed depth:

\[
\frac{\partial n}{\partial y}=\frac n\phi\left(\frac{\partial\psi}{\partial y}-\frac{dV}{dy}\right)
\;\Rightarrow\;
n\frac{dV}{dy}=n\frac{\partial\psi}{\partial y}-\phi\frac{\partial n}{\partial y}.
\]

Multiplying by \(q\) and integrating over depth,

\[
Q_i\frac{dV}{dy}=\int qn\frac{\partial\psi}{\partial y}\,dx-\phi\frac{dQ_i}{dy}.
\]

The first term is drift, with each layer feeling its own lateral field. The second is diffusion, positive because \(Q_i\) falls towards the drain. The charge-sheet model gives all electrons the surface field, so drift becomes \(Q\,d\psi_s/dy\). It also replaces \(Q_i\) by a simpler charge \(Q\).

**Q.** Which charge, and what current follows?

**A.** Take the field that the majority charge alone would produce at the same potential:

\[
E_B^2=\frac{2qN_A\phi}{\varepsilon}(u-1+e^{-u}),\qquad
Q_B=\varepsilon E_B\simeq\gamma C\sqrt{\psi-\phi}.
\]

The last form drops \(e^{-u}\), the holes left at the surface. The sheet charge is the total charge minus this depletion charge:

\[
Q=C(G-\psi_s)-\gamma C\sqrt{\psi_s-\phi}.
\]

Integrating \(I\,dy=\mu W(Q\,d\psi_s-\phi\,dQ)\) along the channel gives \(I_{CS}=I_{\rm drift}+I_{\rm diff}\), with

\[
I_{\rm drift}=\mu\frac WL\Big[A(\psi_s)\Big]_0^L,\qquad
I_{\rm diff}=\mu\frac WL\,\phi\,(Q_0-Q_L),
\]

\[
A(\psi)=C\left[G\psi-\frac{\psi^2}{2}-\frac23\gamma(\psi-\phi)^{3/2}\right].
\]

The labels 0 and \(L\) mean source and drain. The factor \(2/3\) comes from integrating the square root. This is the Brews current.

**Q.** That is a second model, not a reduction of the first. Can you start from the double integral?

**A.** Yes, because one of its integrations can be done first. At fixed \(\psi\), \(V\) enters \(E^2\) only through \(e^{-v}\), so

\[
2E\frac{\partial E}{\partial V}
=-\frac{2qN_A}{\varepsilon}e^{-v-2u_F}(e^u-1)
\;\Rightarrow\;
\varepsilon\frac{\partial E}{\partial V}=-\frac{q(n-n_b)}{E}.
\]

The right side is minus the integrand of \(Q_i\). Define \(S(\psi_s,V)=\int_0^{\psi_s}\varepsilon E\,d\psi\). Along the channel both arguments change. The upper limit contributes \(\varepsilon E_s\,d\psi_s\) and the integrand contributes \(-Q_i\,dV\):

\[
dS=\varepsilon E_s\,d\psi_s-Q_i\,dV .
\]

Solve for \(Q_i\,dV\), insert the gate condition and integrate:

\[
\int_0^{V_D}Q_i\,dV=\left[C\left(G\psi_s-\frac{\psi_s^2}{2}\right)-S\right]_0^L .
\]

The double integral is now a single integral \(S\), evaluated at the two ends. No charge sheet has been assumed.

**Q.** And how does the Brews formula emerge from \(S\)?

**A.** Write \(E=E_B+(E-E_B)\). The majority part gives

\[
\int_0^{\psi_s}\varepsilon E_B\,d\psi\simeq\frac23\gamma C(\psi_s-\phi)^{3/2}+\text{constant}.
\]

The constant comes from the depletion edge, where \(e^{-u}\) matters, and it cancels between source and drain. Call the rest

\[
R=\int_0^{\psi_s}\varepsilon(E-E_B)\,d\psi .
\]

Then

\[
\int_0^{V_D}Q_i\,dV=\big[A\big]_0^L+R_0-R_L .
\]

The Brews expression has \(\phi Q_0-\phi Q_L\) in place of \(R_0-R_L\). The reduction therefore consists of one replacement, \(R\to\phi Q\), and its error is

\[
I_{PS}-I_{CS}=\mu\frac WL(D_0-D_L),\qquad D=R-\phi Q .
\]

The only neglected piece is the hole part of \(\varepsilon E_B\), about \(\gamma C\phi e^{-u}/(2\sqrt{\psi-\phi})\), integrated from \(\psi_{s0}\) to \(\psi_{sL}\). The diffusion term is \(\phi(Q_0-Q_L)=\phi C\int[1+\gamma/(2\sqrt{\psi-\phi})]\,d\psi\) over the same range, so the neglected piece is at most about \(e^{-u}\) of it, with \(u\) taken at the source surface. The identity therefore needs only \(\psi_s\gg\phi\). For \(Q\) itself to be the electron charge, the hole term must also be small compared with the electron term, which at the source requires \(\psi_s\) well above \(\phi u_F\).

**Q.** Why should \(R\) be near \(\phi Q\) at all?

**A.** The electron density falls by a factor \(e\) when \(\psi\) drops by \(\phi\). In weak inversion \(E-E_B\) is proportional to \(n\), apart from the slow variation of \(E_B\), so its integral is about \(\phi\) times its surface value, and \(\varepsilon(E_s-E_{B,s})=Q\). In strong inversion the extra field falls more slowly than \(n\), and \(R\) exceeds \(\phi Q\) by more.

To calculate this, first hold \(E_B\) at its surface value \(b\). Dropping \(n_b\), the electron field \(w\) obeys \(w^2=b^2+2q\phi n/\varepsilon\). With \(dn/d\psi=n/\phi\),

\[
2w\,dw=\frac{w^2-b^2}{\phi}\,d\psi
\;\Rightarrow\;
d\psi=\frac{2\phi w\,dw}{w^2-b^2}.
\]

The electrons lie within a few \(\phi\) of the surface potential, so the lower limit may be moved to \(n=0\), where \(w=b\):

\[
R\simeq2\phi\varepsilon\int_b^{E_s}\frac{w\,dw}{w+b}
=2\phi\varepsilon\left[(E_s-b)-b\ln\frac{E_s+b}{2b}\right].
\]

Set \(z=Q/(2Q_B)\), with \(Q_B\) taken at the surface. Since \(Q=\varepsilon(E_s-b)\), the logarithm is \(\ln(1+z)\). Subtracting \(\phi Q=2\phi Q_Bz\),

\[
D\simeq2\phi Q_B\,[z-\ln(1+z)] .
\]

**Q.** For small \(z\) this is \(\phi Q_Bz^2\), which vanishes relative to \(\phi Q\). Is the charge sheet then perfect in subthreshold?

**A.** No, because \(E_B\) is not constant across the electron layer. To first order \(E_B(\psi)=b-b'(\psi_s-\psi)\), with \(b'=b/[2(\psi_s-\phi)]\). At fixed \(n\), the derivative of \(E-E_B\) with respect to \(E_B\) is \(b/w-1\). Therefore

\[
\delta R=\varepsilon b'\int(\psi_s-\psi)\left(1-\frac bw\right)d\psi .
\]

Let \(H(\psi)\) be the integral of \(1-b/w\) up to \(\psi\):

\[
H=\int_b^w\frac{2\phi\,dw'}{w'+b}=2\phi\ln\frac{w+b}{2b}.
\]

Integration by parts turns the integral in \(\delta R\) into \(\int H\,d\psi\), since the boundary terms vanish. Substitute \(w=b(1+2s)\). Then \((w+b)/(2b)=1+s\), and

\[
d\psi=\phi\left(\frac1s+\frac1{1+s}\right)ds .
\]

Hence

\[
\int H\,d\psi=2\phi^2\int_0^z\ln(1+s)\left(\frac1s+\frac1{1+s}\right)ds
=\phi^2\left[\ln^2(1+z)-2\,\mathrm{Li}_2(-z)\right],
\]

where \(\mathrm{Li}_2(-z)=-\int_0^z s^{-1}\ln(1+s)\,ds\). With \(\varepsilon b=Q_B\), the two parts together are

\[
D\simeq\phi Q_B\left\{2[z-\ln(1+z)]+\frac{\phi}{2(\psi_s-\phi)}\left[\ln^2(1+z)-2\,\mathrm{Li}_2(-z)\right]\right\}.
\]

For small \(z\) the second bracket is \(2z\), and \(D\simeq\phi Q\cdot\phi/[2(\psi_s-\phi)]\). In deep subthreshold \(\psi_s\) is nearly the same at both ends and the current is nearly all diffusion. Hence

\[
\frac{I_{PS}-I_{CS}}{I_{CS}}\to\frac{\phi}{2(\psi_s-\phi)} .
\]

The first bracket is negligible here when \(z\ll\phi/(\psi_s-\phi)\). Physically, the depletion field weakens with depth, so the electron layer is slightly thicker than a constant field would make it and holds slightly more charge than \(Q\).

**Q.** What does the first bracket mean in strong inversion?

**A.** There the electrons screen the field within their own layer. One consequence concerns charge. The true depletion charge is \(\int qN_A(1-e^{-u})\,d\psi/E\), whereas \(Q_B\) has \(E_B\) in the denominator. Since \(E>E_B\), the true depletion charge is smaller than \(Q_B\). The total is fixed by the gate, so \(Q_i>Q\). The other consequence is that the lateral field varies with depth.

For the relative size in saturation, set \(Q_L=0\), keep the first bracket, and treat \(m=-C^{-1}dQ/d\psi_s=1+\gamma/(2\sqrt{\psi_s-\phi})\) as constant. The drift integral is then \(Q_0^2/(2mC)\) and the diffusion part is \(\phi Q_0\). With \(Q_0=2Q_Bz\),

\[
\frac{I_{PS}-I_{CS}}{I_{CS}}\approx
\frac{1-\ln(1+z)/z}{1+Q_Bz/(mC\phi)} .
\]

This grows as \(z/2\) at small \(z\) and falls as \(1/z\) at large \(z\). A maximum therefore lies between the two regimes, and the discrepancy shrinks slowly with overdrive.

**Q.** Show me one bias in full.

**A.** Take round model parameters: \(T=300\) K, \(N_A=10^{17}\) cm\(^{-3}\), \(n_i=10^{10}\) cm\(^{-3}\), relative permittivities 12 (semiconductor) and 4 (oxide), a 5 nm oxide, \(\mu=500\) cm\(^2\)/(V s) and \(W/L=10\). These give \(\phi=0.025852\) V, \(\gamma=0.26049\) V\(^{1/2}\) and \(\mu CW/L=3.5417\times10^{-3}\) A/V\(^2\).

For \(G=2\) V and \(V_D=1\) V, a bracketing root-finder applied to the gate equation gives \(\psi_{s0}=0.99589\) V and \(\psi_{sL}=1.66635\) V. At the source,

\[
Q_B/C=0.26049\sqrt{0.97004}=0.2566\ \text{V},
\]
\[
Q_0/C=2-0.99589-0.25656=0.74755\ \text{V}.
\]

At the drain \(Q_L/C\) is only about \(4\times10^{-6}\) V, so the channel is saturated. The drift function is

\[
A_0/C=1.99178-0.49590-0.16591=1.32997\ \text{V}^2,
\]
\[
A_L/C=3.33270-1.38836-0.36489=1.57945\ \text{V}^2 .
\]

The difference is 0.24948 V\(^2\), so \(I_{\rm drift}=8.836\times10^{-4}\) A. Diffusion contributes \(0.025852\times0.74755=0.01933\) V\(^2\), or \(6.84\times10^{-5}\) A. The sum is \(I_{CS}=9.520\times10^{-4}\) A.

For the remainder, \(z=1.457\), \(\ln(1+z)=0.899\) and \(-2\,\mathrm{Li}_2(-z)=2.24\). The two parts of \(D_0/C\) are

\[
0.025852\times0.5131\times0.558=7.40\times10^{-3}\ \text{V}^2,
\]
\[
0.025852\times0.2566\times0.01333\times(0.81+2.24)=0.27\times10^{-3}\ \text{V}^2 .
\]

Their sum, \(7.67\times10^{-3}\) V\(^2\), corresponds to \(2.72\times10^{-5}\) A, and \(D_L\) is negligible. Gauss-Legendre quadrature of the original double integral gives \(I_{PS}=9.792\times10^{-4}\) A (0.979 mA). The charge sheet is low by \(2.72\times10^{-5}\) A, which is 2.8% of \(I_{PS}\).

**Q.** Is the missing current drift or diffusion?

**A.** Mostly drift at this bias. With \(Q_i\) from the depth quadrature, the depth-resolved diffusion current is \(6.90\times10^{-5}\) A, leaving \(9.102\times10^{-4}\) A of drift. The charge sheet therefore misses \(2.66\times10^{-5}\) A of drift and \(0.06\times10^{-5}\) A of diffusion.

The lateral field can be examined at one point of this channel, \(V=0.3\) V. Integrating Poisson's equation in depth at slightly different \(V\) and differencing the profiles gives \(\partial\psi/\partial V=0.918\) at the surface and 0.939 as an average weighted by electron density. The mean electron there feels a lateral field about 2% larger than the surface field.

**Q.** One bias proves little. What happens from subthreshold upwards?

**A.** The same calculation at \(V_D=1\) V gives the table below. The last two columns are \(I_{PS}-I_{CS}\) as a percentage of \(I_{PS}\), first from the double integral and then from the closed estimate of \(D\).

| \(G\) (V) | \(I_{\rm drift}\) (A) | \(I_{\rm diff}\) (A) | actual | estimate |
|---|---|---|---|---|
| 0.8 | 5.10e-16 | 5.32e-11 | 2.36 | 2.19 |
| 1.0 | 2.40e-10 | 3.62e-8 | 1.82 | 1.73 |
| 1.2 | 4.08e-6 | 4.69e-6 | 3.35 | 3.31 |
| 1.5 | 1.31e-4 | 2.65e-5 | 3.65 | 3.64 |
| 2.0 | 8.84e-4 | 6.84e-5 | 2.78 | 2.78 |
| 3.0 | 3.99e-3 | 9.76e-5 | 1.73 | 1.73 |

Diffusion carries nearly all the current at 0.8 V, the two parts are comparable at 1.2 V, and drift dominates above. The discrepancy is not monotonic. It first falls, because \(\phi/[2(\psi_s-\phi)]\) decreases as \(\psi_s\) rises. It then grows as screening sets in, and falls again with overdrive. On a grid of 0.1 V the largest value is 3.8%, at 1.3 V. At \(V_D=0.05\) V the largest is 4.1%, also at 1.3 V, and the value at 3 V is 1.6%. At \(G=3\) V the drain end is still inverted for both drain voltages, so the saturation formula does not apply there.

**Q.** At 0.8 V your estimate is visibly low.

**A.** It misses about 7% of the discrepancy, which is under 0.2% of the current. The cause is the next order in \(t=\phi/(\psi_s-\phi)\). In subthreshold \(R=\phi\int qn\,d\psi/E_B\), and with \(\sigma=\psi_s-\psi\)

\[
\frac1{E_B}=\frac1b\left(1-\frac{\sigma}{\psi_s-\phi}\right)^{-1/2}
=\frac1b\left[1+\frac{\sigma}{2(\psi_s-\phi)}+\frac{3\sigma^2}{8(\psi_s-\phi)^2}+\dots\right].
\]

The weight \(e^{-\sigma/\phi}\) has averages \(\langle\sigma\rangle=\phi\) and \(\langle\sigma^2\rangle=2\phi^2\), so the relative excess is \(t/2+3t^2/4\). With \(\psi_s=0.6022\) V, \(t=0.0449\), and the terms are 2.24% and 0.15% of \(I_{CS}\).

**Q.** May I then trust the Brews current to a few percent in a real transistor?

**A.** That does not follow. These percentages compare two models that share their assumptions. A short channel, a field-dependent mobility, interface traps, quantum confinement or degenerate statistics would change both currents, by amounts not calculated here.

Even within the model, the surface potentials must come from the full gate equation. In subthreshold the Brews current is nearly all diffusion, and \(\phi(Q_0-Q_L)\simeq\phi mC(\psi_{sL}-\psi_{s0})\). At \(G=0.8\) V, where \(m=1.17\), the tabulated \(I_{\rm diff}\) corresponds to \(\psi_{sL}-\psi_{s0}\approx5\times10^{-7}\) V. An error of only about \(10^{-8}\) V at one end then changes the current by about 2%, comparable to the charge-sheet approximation itself.
